# Weibull slopes of charge and time to breakdown under decaying leakage

## Problem

Capacitors with a high-k gate stack, all of the same area, are held at one constant voltage until each suffers its first breakdown. Before breakdown every device carries the same leakage current density

$$J(t)=J_1\left(\frac{t}{t_1}\right)^{-a},\qquad 0<a<1,$$

where $J_1$ is the current density at the reference time $t_1$. The time to breakdown $T$ varies between devices and follows a Weibull distribution: the fraction failed by time $t$ is

$$F(t)=1-\exp\left[-\left(\frac{t}{\eta}\right)^{\beta}\right].$$

The scale $\eta$ is the time at which $1-e^{-1}=63.2\,\%$ of the devices have failed, and $\beta$ is the Weibull slope. The charge density to breakdown is $Q=\int_0^T J\,dt$.

1. What is the distribution of $Q$, and how is its slope $\beta_Q$ related to $\beta$?
2. Evaluate the result for 4.0 nm of HfO$_2$ on 1.0 nm of SiO$_2$ with 2.2 V across the stack at 398 K, taking $J_1=0.010$ A/cm$^2$ at $t_1=1$ s, $a=0.20$, $\beta=1.5$ and $\eta=1000$ s.
3. What changes if the current is not a pure power law, or if it differs between devices?

The algebra holds in any consistent system of units, atomic units included. The example uses engineering units.

## First estimate by scaling

The charge is roughly the elapsed time multiplied by the current flowing at the end:

$$Q\sim T\,J(T)=J_1t_1\left(\frac{T}{t_1}\right)^{1-a}.$$

Since the current falls with time, $J(T)$ is its smallest value up to breakdown, so this product underestimates the charge.

The slope measures the spread of the data on a logarithmic axis. Solving the Weibull law for the times $t_A$ and $t_B$ at which fractions $F_A$ and $F_B$ have failed gives

$$\ln\frac{t_B}{t_A}=\frac1\beta\ln\left[\frac{\ln(1-F_B)}{\ln(1-F_A)}\right].$$

At fixed fractions the logarithmic width is therefore proportional to $1/\beta$. The estimate makes each interval of $\ln Q$ equal to $(1-a)$ times the interval of $\ln T$. The width shrinks by $1-a$, and the slope should grow to about $\beta/(1-a)$.

For the example this gives a slope of $1.5/0.8=1.875$. With $J(\eta)=0.00251$ A/cm$^2$, the charge scale is about $0.00251\times1000=2.51$ C/cm$^2$. What remains open is whether the factor dropped in writing $Q\sim TJ(T)$ depends on $T$. If it did, it would alter the slope too.

## Exact solution

**Charge as a function of time.** Integrating the current gives

$$Q(t)=J_1t_1^{a}\int_0^t t'^{-a}\,dt'
=J_1t_1^{a}\,\frac{t^{1-a}}{1-a}
=\frac{J_1t_1}{1-a}\left(\frac{t}{t_1}\right)^{1-a}.$$

The lower limit contributes nothing because $1-a>0$. For $a\ge1$ the integral would diverge at $t=0$, which is why the problem requires $a<1$.

**Change of variable.** Let $Q_{63}=Q(\eta)$. Dividing $Q(t)$ by $Q_{63}$ removes the prefactor:

$$\frac{Q(t)}{Q_{63}}=\left(\frac{t}{\eta}\right)^{1-a}
\quad\Longrightarrow\quad
\frac{t}{\eta}=\left(\frac{q}{Q_{63}}\right)^{1/(1-a)}\quad\text{when } Q(t)=q.$$

Because $J>0$, the charge rises strictly with time. A device has therefore broken down with a charge of at most $q$ precisely when it has broken down by the time $t$ at which $Q(t)=q$. The two events have the same probability, so

$$F_Q(q)=1-\exp\left[-\left(\frac{q}{Q_{63}}\right)^{\beta/(1-a)}\right].$$

This is again a Weibull law, with

$$\boxed{\beta_Q=\frac{\beta}{1-a},\qquad Q_{63}=\frac{J_1t_1}{1-a}\left(\frac{\eta}{t_1}\right)^{1-a}.}$$

The charge slope is larger by the factor $1/(1-a)$; this is a ratio, not an added amount.

**Meaning on a Weibull plot.** The ordinate is $W=\ln[-\ln(1-F)]$, which for the time data equals $\beta\ln(t/\eta)$, a straight line of slope $\beta$ against $\ln t$. A given device has the same $F$, hence the same $W$, on the charge plot. Only the abscissa changes, with $d\ln Q=(1-a)\,d\ln t$. The steeper line contains the same failures in the same order, so it is no evidence of a more uniform dielectric.

**Limits.** For $a=0$ the current is constant, charge is proportional to time, and the slopes agree. The derivation also holds for $a<0$, a growing current, and then $\beta_Q<\beta$. As $a\to1$ from below, $\beta_Q$ grows without bound, because late times add ever less to $\ln Q$.

## The example

The displacement is continuous across the interface if no charge is trapped there, so $k_{\rm SiO_2}E_{\rm SiO_2}=k_{\rm HfO_2}E_{\rm HfO_2}$. With permittivities 3.9 and 20, and the two layer voltages adding to 2.2 V,

$$E_{\rm SiO_2}=\frac{2.2\ \text{V}}{(1.0+4.0\times3.9/20)\ \text{nm}}=12.4\ \text{MV/cm},$$

and the HfO$_2$ field is 2.4 MV/cm. These are fields before trapping. They place the stress in context but do not enter the slope formula.

The charge scale is

$$Q_{63}=\frac{0.010\times1}{0.8}\,(1000)^{0.8}=3.14\ \text{C/cm}^2,$$

or 1960 electrons per square angstrom. The slope rises from 1.5 to 1.875.

The compression is visible in the percentiles. Between 1 % and 50 % failed, time runs from 46.6 s to 783 s, a factor of 16.8. Charge runs from 0.270 to 2.58 C/cm$^2$, a factor of 9.6, which is $16.8^{0.8}$.

As a test, 20 000 random breakdown times were drawn from the time law and converted to charge by numerical integration of the current. Maximum-likelihood fits gave slopes of 1.491 for time and 1.864 for charge, in the ratio 1.250. The largest distance between the sampled charge distribution and the predicted one was 0.006, within the acceptance limit of 0.014. With the slope left at 1.5 the distance was 0.061, so the sample rejects an unchanged slope.

**Extrapolation to early failures.** At small $F$, $-\ln(1-F)\simeq F$, so $t\simeq\eta F^{1/\beta}$. For $F=10^{-4}$ this gives 2.15 s. Putting $\beta_Q$ into the time formula gives 7.36 s, which overestimates the lifetime by a factor of 3.4. The charge slope belongs with charge: $q=3.14\times(10^{-4})^{1/1.875}=0.0231$ C/cm$^2$, and converting this charge back through $Q(t)$ returns 2.15 s.

**Change of area.** Let a larger device consist of $R$ independent areas of the original size, with the same current density and voltage. It survives if all of them survive, so

$$1-F_R=(1-F)^R=\exp\left[-R\left(\frac t\eta\right)^\beta\right].$$

The exponent equals $-1$ at $t=\eta R^{-1/\beta}$. The charge density at that time is $Q_{63}R^{-(1-a)/\beta}=Q_{63}R^{-1/\beta_Q}$. For $R=100$ the time scale falls to 0.046 of its value and the charge scale to 0.086. Area scaling thus shows the same pair of slopes as the distributions.

## When the current is not a pure power law

For any positive current common to all devices, $dQ=J\,dt$, and hence $d\ln Q=(tJ/Q)\,d\ln t$. Since $dW=\beta\,d\ln t$, the local slope of the charge plot is

$$\frac{dW}{d\ln Q}=\beta\,\frac{Q(t)}{t\,J(t)}.$$

The ratio $Q/t$ is the mean current up to time $t$. The charge plot is locally steeper than the time plot when this mean exceeds the present current.

**Early plateau.** A real current does not diverge at $t=0$. Let it be constant up to $\tau$ and follow the power law afterwards. For $t>\tau$,

$$Q=J_1t_1^a\left[\tau^{1-a}+\frac{t^{1-a}-\tau^{1-a}}{1-a}\right]
=\frac{J_1t_1^a}{1-a}\left[t^{1-a}-a\,\tau^{1-a}\right].$$

Dividing by $tJ=J_1t_1^at^{1-a}$ gives the local slope

$$\frac{\beta}{1-a}\left[1-a\left(\frac{\tau}{t}\right)^{1-a}\right].$$

With $\tau=0.1$ s it is 1.872 at the 1 % failure time, against 1.875 for the pure law. The plateau also makes the limit $a\to1$ finite: the local slope tends to $\beta[1+\ln(t/\tau)]$, so the plot becomes curved.

**Stress-induced leakage.** Suppose damage adds a current growing as $t^b$, with $b>0$, whose ratio to the decaying part is $r$ at the time considered. Write $J_d$ for the decaying part at that time. The total current is $J_d(1+r)$. The two parts integrate to $tJ_d/(1-a)$ and $r\,tJ_d/(1+b)$, so the local slope is

$$\beta\,\frac{1/(1-a)+r/(1+b)}{1+r}.$$

For $r=0.1$ at $t=\eta$ and $b=0.5$ this is $1.5\times(1.25+0.067)/1.1=1.80$. A growing component amounting to a tenth of the decaying one removes about a fifth of the gain in slope.

## When devices differ

If $J_1$ varies between devices, equal times no longer mean equal charges, and $Q$ is in general not Weibull distributed. Its logarithmic spread can still be compared with that of a Weibull law.

Define $X=(T/\eta)^\beta$. Then $P(X>x)=e^{-x}$ and $\ln T=\ln\eta+(\ln X)/\beta$. The average of $X^k$ is $\Gamma(1+k)$, so $\ln\Gamma(1+k)$ generates the cumulants of $\ln X$. Its second derivative at $k=0$ is $\sum_{n\ge1}n^{-2}=\pi^2/6$, the variance of $\ln X$. The standard deviation of $\ln T$ is therefore

$$s=\frac{\pi}{\sqrt6\,\beta}=0.855 .$$

Let $\ln J_1$ have standard deviation $\sigma$ and correlation $\rho$ with $\ln T$, with $a$ fixed. Since $\ln Q=\ln J_1+(1-a)\ln T+\text{const}$,

$$\operatorname{var}(\ln Q)=(1-a)^2s^2+\sigma^2+2\rho(1-a)s\sigma .$$

The equivalent slope, $\pi/[\sqrt6\,\mathrm{sd}(\ln Q)]$, is the slope of a Weibull law with the same logarithmic spread. For $\sigma=0.2$ and $\rho=0$ the variance is $0.684^2+0.2^2=0.508$, and the equivalent slope is 1.80. If leakier devices tend to fail earlier, $\rho<0$; for $\rho=-0.5$ the slope is 2.11. For $\rho=+0.5$ it is 1.60.

For uncorrelated variation the equivalent charge slope equals the time slope $\beta$ when $\operatorname{var}(\ln Q)=s^2$, that is, at

$$\sigma=s\sqrt{1-(1-a)^2}=0.855\times0.6=0.513 .$$

Above this value the equivalent charge slope is smaller than $\beta$, although every device still obeys the same decay exponent.

The equivalent slope measures spread only. Because $Q$ is no longer Weibull distributed, a fitted slope depends on the fitting method. If $\ln J_1$ is normally distributed and independent of $T$, a maximum-likelihood Weibull fit to a large sample gives about 1.73 instead of 1.80 at $\sigma=0.2$, and about 1.31 instead of 1.50 at $\sigma=0.513$. In this case the fitted charge slope falls to $\beta$ already at $\sigma\approx0.37$. Other distributions of $\ln J_1$ can give other values, especially skewed ones.

The charge plot is then curved, and the loss of slope does not reach the earliest failures. For $J_1$ independent of $T$ and small $F$, $F_Q(q)\propto q^{\beta/(1-a)}\langle J_1^{-\beta/(1-a)}\rangle$, so the spread of the current shifts the low tail without tilting it. For normal $\ln J_1$ with $\sigma=0.513$ the local slope is 1.875 at $F=10^{-4}$, 1.86 at 1 %, 1.43 at 50 % and 1.10 at 90 % failed.

## Relation to real gate stacks

The inputs are illustrative values for an HfO$_2$/SiO$_2$ stack under accelerated stress, not a fit to measured data; the SiO$_2$ field is 2.2 times that of the same stack at 1 V. Electron trapping in the high-k layer is a familiar cause of decaying leakage. The associated field change is already contained in the time distribution at this voltage, but $a$, $\beta$ and $\eta$ should not be carried to another voltage unexamined.

The common current is an assumption to be checked on the devices themselves. With $\sigma=0.2$, the equivalent slope moves from 1.875 to between 1.60 and 2.11, depending on the correlations considered above. Circuit and thermal effects are far smaller at the assumed current density. With the current limited by the plateau before 0.1 s, a device of side 10 µm carries a leakage current of at most $1.6\times10^{-8}$ A, which drops $1.6\times10^{-5}$ V across 1000 ohm. Treating it as a heated disc on silicon gives a temperature rise of about $1.5\times10^{-5}$ K. Both figures are proportional to the current, and $J_1$ is an assumed value. The leakage of such a stack depends on polarity, band offsets and tunnelling masses over many orders of magnitude, and it can be much larger for injection from the substrate. At 300 A/cm$^2$ the same device would drop 0.3 V across 1000 ohm, and the voltage across the stack would no longer be the applied one.

Sample size matters as well. A slope fitted to 50 devices has a statistical error of about 12 % of its value. If time and charge slopes come from separate sets of 50, their ratio is uncertain by about $\sqrt2\times12\,\%=17\,\%$, comparable with the 25 % increase sought. Both slopes are better taken from the same devices and fitted in the same way, because much of the sampling error then cancels in their ratio. For a common power-law current it cancels completely: the ratio is $1/(1-a)$ in every sample, so it tests the decay of the current and not the Weibull law. The count must also stop at first breakdown, since later charge flows through an already damaged spot.

## Comparison of the estimate with the solution

| Quantity | Scaling | Exact in the model |
|---|---:|---:|
| Charge scale (C/cm$^2$) | 2.51 | 3.14 |
| Slope, pure power law | 1.875 | 1.875 |
| Slope at $\eta$, with added leakage | 1.74 | 1.80 |

The estimate $Q\sim TJ(T)$ misses the factor $1/(1-a)=1.25$, so its charge scale is 20 % below the exact one. For a pure power law this factor is independent of $T$. It shifts the whole Weibull plot along the $\ln Q$ axis without tilting it, which is why the estimated slope is correct.

The added leakage shows where this agreement ends. Scaling replaces $d\ln Q/d\ln t$ by $d\ln(tJ)/d\ln t$, which at $\eta$ is $[(1-a)+r(1+b)]/(1+r)=(0.8+0.15)/1.1=0.864$. The estimated slope is $1.5/0.864=1.74$, about 3 % below the exact value. Here $Q/(tJ)$ changes with time, and the factor that scaling discards affects the slope as well as the position of the plot.

## Computed results

```
INPUTS (rough typical values for HfO2/SiO2)
HfO2, SiO2 thickness: 4.0, 1.0 nm
relative permittivity HfO2, SiO2: 20.0, 3.9
voltage across stack: 2.2 V; temperature: 398 K
J1 at t1 = 1 s: 0.010 A/cm2; decay exponent a: 0.20
time slope beta: 1.500; time scale eta: 1000 s
RESULTS
field in SiO2, HfO2: 12.36, 2.41 MV/cm
J at eta: 0.00251 A/cm2
charge scale Q63: 3.140 C/cm2 = 1960 electrons/angstrom2
factor 1/(1-a): 1.2500; charge slope beta_Q: 1.8750
F = 0.01: time 46.6 s, charge 0.2700 C/cm2
F = 0.50: time 783.2 s, charge 2.5824 C/cm2
SIMULATION, 20000 devices: fitted time slope 1.4910
a = -0.3: fitted charge slope 1.1470, ratio to time slope 0.7692
a = 0.2: fitted charge slope 1.8638, ratio to time slope 1.2500
a = 0.5: fitted charge slope 2.9821, ratio to time slope 2.0000
largest CDF distance, slope beta_Q: 0.0060; slope beta: 0.0607
acceptance limit for that distance: 0.0138
AREA x100: T63 factor 0.0464, Q63 factor 0.0858
time at F = 1e-04: correct 2.15 s, with beta_Q 7.36 s
lifetime overestimate by wrong slope: factor 3.41
NEGLECTED EFFECTS
plateau before 0.1 s: local charge slope at F = 0.01: 1.8722
added current, r = 0.1 at eta, growth b = 0.5: slope 1.7955
standard deviation of ln T: 0.8550
sd(ln J1) = 0.2, correlation -0.5: equivalent charge slope 2.1054
sd(ln J1) = 0.2, correlation +0.0: equivalent charge slope 1.7997
sd(ln J1) = 0.2, correlation +0.5: equivalent charge slope 1.5973
sd(ln J1) at which the charge slope equals beta: 0.5130
sd(a) = 0.02: equivalent charge slope 1.8525
relative error of slope from 50 devices: 11.8 %
device side: 10 um; series resistance: 1000 ohm
largest J (plateau): 0.01585 A/cm2; series drop: 1.58e-05 V
Si thermal conductivity (rough): 1.0 W/(cm K)
self-heating: 1.5e-05 K
```
